# Absorbed spin current larger than charge current in spin-orbit torque: test program

```python
"""Spin Hall geometry: absorbed spin current / charge current = xi * L / t.

xi: absorbed spin current density / charge current density (charge units,
    so one elementary charge of spin current carries hbar/2)
L: magnet length; t: heavy-metal thickness; lam: spin diffusion length
G: interface spin conductance; g = conductivity / (2 lam)
The random walk tests the size of the ratio and the balance of angular
momentum between magnet and lattice. A boundary-value solution tests the
reduction that applies when 0.2 is a bulk spin Hall angle.
"""
import numpy as np
from scipy.constants import e, hbar, pi
from scipy.integrate import quad, solve_bvp
from scipy.optimize import minimize_scalar

# Chosen inputs and rough material values, in SI units
xi, L, t, width = 0.2, 100e-9, 5e-9, 50e-9
j = 1e11
rho, rho_mag, t_mag = 2e-6, 1.5e-6, 1e-9
lam, G = 1.5e-9, 5e14
density, v_fermi = 1e29, 1e6
frequency = 10e9
oxide, kappa = 100e-9, 1.4

ratio = xi * L / t


def walk_ledger(n_sites):
    """Spin given to magnet and lattice per net electron passed along L.

    The divisor is the net charge flow, not a count of single crossings.

    Unit: hbar/2. Electrons hop vertically with a small spin-dependent
    bias. The top face randomizes spin; the lattice relaxes it in the bulk.
    """
    a = t / n_sites
    bias = 1e-5
    x_step = bias * a / xi
    relax = a**2 / (2 * lam**2)
    size = 2 * n_sites
    hop = np.zeros((size, size))
    signs = np.repeat([1.0, -1.0], n_sites)
    for col in range(size):
        site = col % n_sites
        up = 0.5 * (1 + signs[col] * bias)
        if site < n_sites - 1:
            hop[col + 1, col] += up
        else:
            hop[n_sites - 1, col] += up / 2
            hop[size - 1, col] += up / 2
        target = col - 1 if site > 0 else col
        hop[target, col] += 1 - up
    mix = np.kron(np.ones((2, 2)) / 2, np.eye(n_sites))
    lattice_step = (1 - relax) * np.eye(size) + relax * mix
    system = lattice_step @ hop - np.eye(size)
    system[-1] = 1
    rhs = np.zeros(size)
    rhs[-1] = 1
    prob = np.linalg.solve(system, rhs)
    top = [n_sites - 1, size - 1]
    magnet = sum(signs[k] * 0.5 * (1 + signs[k] * bias) * prob[k]
                 for k in top)
    lattice = relax * np.dot(signs, hop @ prob)
    return np.array([magnet, lattice]) * L / x_step


coarse, fine = walk_ledger(100), walk_ledger(200)
magnet_gain, lattice_gain = 2 * fine - coarse  # removes first-order grid error
thickness_factor = 1 - 1 / np.cosh(t / lam)
assert abs(magnet_gain / (ratio * thickness_factor) - 1) < 5e-3
assert abs(magnet_gain + lattice_gain) < 1e-4 * abs(magnet_gain)


def absorbed_fraction(G_over_g, depth):
    """Absorbed spin current / bulk spin Hall current; depth = t / lam."""
    return ((1 - 1 / np.cosh(depth)) * G_over_g
            / (G_over_g + np.tanh(depth)))


def absorbed_numerical(G_over_g, depth):
    """Solve the scaled spin diffusion equation with its two face conditions."""
    x = np.linspace(0, depth, 60)
    sol = solve_bvp(lambda x, y: np.vstack((y[1], y[0])),
                    lambda ya, yb: np.array([ya[1] - 1,
                                             1 - yb[1] - G_over_g * yb[0]]),
                    x, np.zeros((2, x.size)), tol=1e-7, max_nodes=20000)
    assert sol.success
    return 1 - sol.sol(depth)[1]


for trial_G in (0.5, 3.0, 50.0):
    for trial_depth in (0.7, t / lam):
        assert abs(absorbed_numerical(trial_G, trial_depth)
                   - absorbed_fraction(trial_G, trial_depth)) < 1e-5

g = 1 / (2 * rho * lam)
bulk_factor = absorbed_fraction(G / g, t / lam)
interface_factor = bulk_factor / thickness_factor

# Isotropic carriers: mean normal speed toward one face, in units of v_fermi
normal_average = quad(lambda a: np.cos(a) * np.sin(a) / 2, 0, pi / 2)[0]
assert abs(normal_average - 0.25) < 1e-10
v_drift = j / (density * e)
hits = v_fermi * L / (4 * v_drift * t)

# Currents, torque and energy
I_charge = j * width * t
I_spin = xi * j * width * L
torque = hbar / 2 * I_spin / e
voltage = rho * j * L
heat_per_electron = rho * j**2 * L * width * t / (I_charge / e)
assert abs(heat_per_electron / (e * voltage) - 1) < 1e-10
axis = np.array([0.0, 0.0, 1.0])
angles = np.linspace(0, pi, 1001)
m = np.column_stack((np.sin(angles), 0 * angles, np.cos(angles)))
axial_torque = np.cross(m, np.cross(axis, m)) @ axis
assert abs(axial_torque.max() - 1) < 1e-10  # largest power is torque * omega
omega = 2 * pi * frequency
work_per_electron = torque * omega / (I_charge / e)
assert work_per_electron < heat_per_electron

# Parallel current sharing; independent check by least Joule heat
sheet_hm, sheet_mag = rho / t, rho_mag / t_mag
hm_share = (1 / sheet_hm) / (1 / sheet_hm + 1 / sheet_mag)
least_heat = minimize_scalar(
    lambda s: (sheet_hm * s**2 + sheet_mag * (1 - s)**2) / sheet_hm,
    bounds=(0, 1), method="bounded", options={"xatol": 1e-9})
assert abs(least_heat.x - hm_share) < 1e-5
# Heat flow straight down only. The strip is narrower than the oxide is thick,
# so sideways spreading lowers this figure to about 3 K.
warming = rho * j**2 * t * oxide / kappa

print(f"Absorbed spin Hall efficiency: {xi:.2f}")
print(f"Magnet length: {L*1e9:.0f} nm")
print(f"Heavy-metal thickness: {t*1e9:.0f} nm")
print(f"Strip width: {width*1e9:.0f} nm")
print(f"Area ratio L/t: {L/t:.1f}")
print(f"Absorbed spin-to-charge current ratio: {ratio:.2f}")
print(f"Angular momentum per net electron passed: {ratio/2:.2f} hbar")
print(f"Charge current density: {j/1e10:.1f} MA/cm2")
print(f"Charge current: {I_charge*1e6:.1f} uA")
print(f"Spin current in charge units: {I_spin*1e6:.1f} uA")
print(f"Torque on magnet: {torque:.3e} N m")
print(f"Carrier density (rough): {density:.1e} m^-3")
print(f"Fermi speed (rough): {v_fermi:.1e} m/s")
print(f"Drift speed: {v_drift:.2f} m/s")
print(f"Interface hits per net electron passed: {hits:.2e}")
print(f"Mean spin given per hit: {ratio/hits:.2e} hbar/2")
print(f"Random walk, magnet gain: {magnet_gain:.3f} hbar/2 per net electron")
print(f"Random walk, lattice gain: {lattice_gain:.3f} hbar/2 per net electron")
print(f"Diffusion formula, magnet gain: {ratio*thickness_factor:.3f} hbar/2")
print(f"Heavy-metal resistivity (rough): {rho*1e8:.0f} uohm cm")
print(f"Voltage along magnet length: {voltage*1e3:.1f} mV")
print(f"Energy supplied per electron: {heat_per_electron/e*1e3:.2f} meV")
print(f"Precession frequency: {frequency/1e9:.0f} GHz")
print(f"Largest work on magnet per electron: {work_per_electron/e*1e3:.4f} meV")
print(f"Work / supplied energy: {100*work_per_electron/heat_per_electron:.2f} %")
print(f"Spin diffusion length (rough): {lam*1e9:.1f} nm")
print(f"Interface spin conductance G (rough): {G:.1e} S/m2")
print(f"Heavy-metal spin conductance g: {g:.2e} S/m2")
print(f"Thickness factor if 0.2 is bulk angle: {thickness_factor:.3f}")
print(f"Interface factor if 0.2 is bulk angle: {interface_factor:.3f}")
print(f"Ratio if 0.2 is bulk angle: {ratio*bulk_factor:.2f}")
print(f"Magnet thickness: {t_mag*1e9:.1f} nm")
print(f"Magnet resistivity (rough): {rho_mag*1e8:.0f} uohm cm")
print(f"Heavy-metal current share, full shunting: {hm_share:.3f}")
print(f"Ratio to total current, full shunting: {ratio*hm_share:.2f}")
print(f"Ratio, bulk angle and full shunting: {ratio*bulk_factor*hm_share:.2f}")
print(f"Share of length within lam of an end, 2 lam/L: {100*2*lam/L:.1f} %")
print(f"Oxide thickness: {oxide*1e9:.0f} nm")
print(f"Oxide thermal conductivity (rough): {kappa:.1f} W/(m K)")
print(f"Heating without sideways spreading (too high here): {warming:.1f} K")
print("every check passed")
```

It prints:

```
Absorbed spin Hall efficiency: 0.20
Magnet length: 100 nm
Heavy-metal thickness: 5 nm
Strip width: 50 nm
Area ratio L/t: 20.0
Absorbed spin-to-charge current ratio: 4.00
Angular momentum per net electron passed: 2.00 hbar
Charge current density: 10.0 MA/cm2
Charge current: 25.0 uA
Spin current in charge units: 100.0 uA
Torque on magnet: 3.291e-20 N m
Carrier density (rough): 1.0e+29 m^-3
Fermi speed (rough): 1.0e+06 m/s
Drift speed: 6.24 m/s
Interface hits per net electron passed: 8.01e+05
Mean spin given per hit: 4.99e-06 hbar/2
Random walk, magnet gain: 3.714 hbar/2 per net electron
Random walk, lattice gain: -3.714 hbar/2 per net electron
Diffusion formula, magnet gain: 3.715 hbar/2
Heavy-metal resistivity (rough): 200 uohm cm
Voltage along magnet length: 20.0 mV
Energy supplied per electron: 20.00 meV
Precession frequency: 10 GHz
Largest work on magnet per electron: 0.0827 meV
Work / supplied energy: 0.41 %
Spin diffusion length (rough): 1.5 nm
Interface spin conductance G (rough): 5.0e+14 S/m2
Heavy-metal spin conductance g: 1.67e+14 S/m2
Thickness factor if 0.2 is bulk angle: 0.929
Interface factor if 0.2 is bulk angle: 0.750
Ratio if 0.2 is bulk angle: 2.79
Magnet thickness: 1.0 nm
Magnet resistivity (rough): 150 uohm cm
Heavy-metal current share, full shunting: 0.789
Ratio to total current, full shunting: 3.16
Ratio, bulk angle and full shunting: 2.20
Share of length within lam of an end, 2 lam/L: 3.0 %
Oxide thickness: 100 nm
Oxide thermal conductivity (rough): 1.4 W/(m K)
Heating without sideways spreading (too high here): 7.1 K
every check passed
```
